Appendix A. Limits and scaling of the honeycomb π bands

A1. Model and dimensions

Each site of a honeycomb lattice with bond length a carries one π orbital. The orbitals are orthonormal, the electrons independent and the bands half filled. The two sublattices have on-site energies ±D/2, with D ≥ 0. Hopping is restricted to nearest neighbours, with matrix element −g₀ < 0. Let f(k) be the sum of exp(ik·r) over the bond vectors r = a(1, 0) and a(−1/2, ±√3/2). The Bloch matrix has diagonal elements ±D/2 and off-diagonal elements −g₀f and its conjugate, so

E = ±√(D²/4 + g₀²|f|²),   |f|² = 1 + 4cos²θ + 4 cos θ cos φ,   (1)

where φ = 3k_x a/2 and θ = √3 k_y a/2.

The model contains one length and two energies. Every level is therefore g₀ times a function of D/g₀, ka and the pure numbers that specify the boundary. Where g₀ and a enter through their product alone, confinement to a length L at D = 0 gives energies proportional to g₀a/L.

Hopping connects opposite sublattices, so it anticommutes with the on-site term and the squares of the two add. If G is the splitting across zero energy at D = 0, the splitting at finite D is

E_g = √(D² + G²).   (2)

This tends to G + D²/(2G) for D ≪ G and to D + G²/(2D) for D ≫ G, with the crossover at D = G.

A2. The sheet

The function f vanishes at the point K, where φ = 0 and θ = 2π/3, and at −K, which has the same spectrum. With u = θ − 2π/3, expansion to third order gives |f|² = 3u² + φ² + √3u(φ² − u²). If q = k − K has polar angle χ from the x axis, then

g₀|f| = ħv_F q[1 + (qa/4) sin 3χ + O(q²a²)],   ħv_F = 3g₀a/2.   (3)

The cone thus requires qa ≪ 1, and its leading correction is the threefold warping term.

On the cone, with D ≪ g₀, the crossover wave number is q_D = D/(2ħv_F). For q ≪ q_D, |E| ≈ (D/2)[1 + q²/(2q_D²)], a parabola of mass m* = D/(2v_F²). For q ≫ q_D, |E| ≈ ħv_F q[1 + q_D²/(2q²)].

Near θ = 0, φ = π, one finds |f|² ≈ 1 − 2θ² + 2(φ − π)². This saddle gives van Hove singularities at ±√(g₀² + D²/4), that is, at ±g₀ for D = 0.

Since 0 ≤ |f| ≤ 3, each band has width √(D²/4 + 9g₀²) − D/2. The width tends to 3g₀ − D/2 for D ≪ 6g₀ and to (9g₀²/D)(1 − 9g₀²/D²) for D ≫ 6g₀.

A3. Tubes

Take D = 0 and let rolling leave the hopping unchanged. With a₁, a₂ = a(3/2, ±√3/2), the circumference vector C = na₁ + ma₂ has polar angle β, and the diameter is d = |C|/π. Periodicity makes k·C a multiple of 2π, while K·C = 2π(n − m)/3.

Let ν = 0 or ±1 be congruent to n − m modulo 3. For ν = 0 an allowed line of wave vectors passes through K, and the tube is metallic. Otherwise the nearest line passes at the distance 2/(3d), in the direction of −νC. For d ≫ a, (3) gives

G = (2g₀a/d)[1 − ν(a/(6d)) sin 3β + O(a²/d²)].   (4)

Warping also displaces the minimum along the line, which affects the bracket at second order.

A4. Armchair ribbons at small δ

The ribbon runs along x with period 3a, so |φ| ≤ π/2. It has N dimer lines, spaced by √3a/2. Hydrogen termination is modelled by two premises: hydrogen contributes no π orbital, and the dimer bonds on the two outer lines have strength g₀(1 + δ), with δ > −1. Define M = N + 1 and the width W = √3Ma/2 between the absent lines 0 and M.

Up to a common phase, the hopping block between the sublattices is −g₀T. The N × N matrix T has 1 on the two adjacent diagonals and exp(iφ) on the main diagonal, multiplied by 1 + δ in the first and last places. At φ = 0 it is real and symmetric, with eigenvalues λ, and we define G = 2g₀ min|λ|.

For δ = 0 the modes on line s are √(2/M) sin(sθⱼ), with θⱼ = jπ/M and j = 1, …, N, and the levels at D = 0 are ±g₀|2cos θⱼ + exp(iφ)|. The modes nearest zero energy have cos θⱼ < 0, so their minimum lies at φ = 0. There, to first order in δ, the eigenvalues of T are

λⱼ = 1 + 2cos θⱼ + (4δ/M) sin²θⱼ.   (5)

Through this order G is the band gap; beyond it, G denotes the splitting at k_x = 0.

For ribbons let ν ≡ M modulo 3, so that N = 3p, 3p + 1, 3p + 2, with integer p ≥ 1, correspond to ν = +1, −1, 0. The mode nearest K has j = (2M + ν)/3 and u = νπ/(3M). The family N = 3p + 2 is therefore gapless at δ = D = 0. For ν = ±1, inserting 1 + 2cos θ ≈ −√3u + u²/2 in (5) gives

G = (πg₀a/W)[1 − νπ/(6√3M) − 3√3νδ/π + O(M⁻², δ/M, δ²)].   (6)

The first correction comes from warping and decays with width. The second comes from the edge and is a fixed fraction of the leading term. Their magnitudes cross at M = π²/(54|δ|).

A5. Armchair ribbons at finite δ

At φ = 0 the amplitudes ψₛ = sin(sθ + η) solve the interior equations with λ = 1 + 2cos θ. The edge equations are equivalent to ψ₀ = δψ₁ and ψ_M = δψ_N, which require

Mθ + 2η = jπ,   tan η = δ sin θ/(1 − δ cos θ),   (7)

with η = 0 at δ = 0.

For ν = 0 this reads Mu = −2η, with η ≈ (√3/2)δ − δu/2 − (√3/4)δ². One iteration gives u ≈ −(√3δ/M)(1 − δ/2 + δ/M). Substituting in λ ≈ −√3u + u²/2, with M = 3(p + 1), yields

G = [2|δ|g₀/(p + 1)][1 − pδ/(2(p + 1)) + O(δ²)].   (8)

The edge-induced gap thus also scales as 1/W. To leading order in δ and 1/M, the crossover D = G lies at W = πg₀a/D for ν = ±1 and at W = 3√3|δ|g₀a/D for ν = 0.

For M → ∞ at fixed δ, η tends to η₀ = arctan[√3δ/(2 + δ)], and

G ≈ (3g₀a/W) min|νπ/3 − 2η₀ + lπ|,   (9)

with the minimum taken over integers l. The products GW of the families ν = 0 and ν = +1 cross at 2η₀ = π/6, or δ = (√3 − 1)/2. At δ = 1, θ = 2π/3 solves (7) for every N = 3p, so G vanishes in that family. The same happens for N = 3p + 1 at δ = −1/2.

For δ ≫ 1, eliminating the two edge amplitudes leaves a ribbon of N − 2 lines with edge parameter 1/(λ − 1 − δ) ≈ −1/δ. Hence G approaches the equal-bond value of that narrower ribbon, with the correction given by (5). For N = 7 the remaining ribbon has five lines, and (8) gives G ≈ g₀/δ.

A6. Ribbons with N = 5, 6, 7

Assume the model parameters g₀ = 2.7 eV, a = 0.142 nm and δ = 0.12, and, where a sublattice asymmetry is included, D = 0.2 eV. The following numbers belong to this model. The sheet has v_F = 8.74 × 10⁵ m/s and, with the asymmetry, m* = 0.0230 electron masses.

In the table, energies are in eV, and E_g follows from (2) with G from (7).

N | W (nm) | G at δ = 0 | G from (5) | G from (6) or (8) | G from (7) | E_g
5 | 0.738 | 0 | 0.324 | 0.314 | 0.314 | 0.373
6 | 0.861 | 1.334 | 1.107 | 1.061 | 1.117 | 1.135
7 | 0.984 | 1.267 | 1.544 | 1.514 | 1.535 | 1.548

With equal bonds, N = 6 has the largest gap. A small positive δ lowers it and raises that of N = 7; by (5) the two cross at δ = 0.016. At the assumed δ the order is G(7) > G(6) > G(5).

The two corrections in (6) are equal at M = 1.52, so the edge term is the larger for both N = 6 and N = 7. The leading-order crossover widths for D are 6.02 nm for ν = ±1 and 1.20 nm for ν = 0. All three ribbons lie on the confinement side, G > D, with N = 5 closest to the crossover.